# A Straight Tauc Plot Need Not Give the Quasiparticle Gap

Let $E$ be the photon energy, $\alpha$ the absorption coefficient and $E_g$ the quasiparticle gap, the least energy of an unbound electron and hole. A direct-gap Tauc plot draws $(\alpha E)^2$ against $E$ and extends a straight part to zero, at $E_0$. Multiplying $\alpha$ by a constant does not change $E_0$. If the spectrum depends on photon energy through $E-E_g$ alone, shifting the gap shifts $E_0$ equally. The remaining energies are the exciton binding energy $R$, the broadening $\sigma$, and the distance $t$ and width $w$ that place the fitting window relative to the gap. Dimensional analysis then requires

$$E_0=E_g-R\,F\!\left(\frac{\sigma}{R},\frac{t}{R},\frac{w}{R}\right).$$

Straightness does not make $F$ vanish. Its value depends on the attraction between electron and hole.

## The spectrum with a known gap

Assume a dipole-allowed direct edge, isotropic parabolic bands with reduced mass $\mu$, static relative permittivity $\epsilon_r$, a constant momentum matrix element $p$ along the polarization, and a constant refractive index $n_r$. A vector potential $A_0\cos\omega t$ creates pairs at rest. The amplitude for a pair state with relative wave function $\phi_\nu$ is proportional to the sum of its Fourier components, hence to $\phi_\nu(0)$. With a factor 2 for spin, the golden-rule rate per volume is

$$W=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2m_0}\right)^2|p|^2\,2S(E),\qquad S=\sum_\nu|\phi_\nu(0)|^2\delta(E-E_\nu).$$

Dividing the absorbed power $\hbar\omega W$ by the intensity $n_rc\epsilon_0\omega^2A_0^2/2$, and using $E=\hbar\omega$, gives

$$\alpha E=\frac{2\pi\hbar e^2|p|^2}{n_rc\epsilon_0m_0^2}\,S(E).$$

The prefactor is constant, so $S^2$ has the same intercept as the Tauc ordinate.

The exciton radius and binding energy are

$$a=\frac{4\pi\epsilon_0\epsilon_r\hbar^2}{\mu e^2},\qquad R=\frac{\hbar^2}{2\mu a^2}.$$

Measure length in $a$ and put $x=(E-E_g)/R$. Only s states have $\phi(0)\ne0$. Writing $\phi=u/(\sqrt{4\pi}\,r)$ gives

$$u''+\left(x+\frac2r\right)u=0,\qquad |\phi(0)|^2=\frac{u'(0)^2}{4\pi}.$$

**Bound states.** Their energies are $x_n=-1/n^2$. Let $V=-2/r$ and multiply $u''=(V-x_n)u$ by $2u'$:

$$(u'^2)'=(V-x_n)(u^2)'.$$

Integrate from zero to infinity, by parts on the right. The boundary terms on the right vanish because $u^2\propto r^2$ at the origin, so

$$u'(0)^2=\int_0^\infty V'u^2dr=2\langle r^{-2}\rangle.$$

To find this average, add the centrifugal term $l(l+1)/r^2$. At fixed radial quantum number $n_r'$, the energy is $-1/(n_r'+l+1)^2$. Differentiating with respect to $l$ gives $(2l+1)\langle r^{-2}\rangle=2/n^3$. At $l=0$, therefore, $u'(0)^2=4/n^3$ and $|\phi_n(0)|^2=1/(\pi n^3)$.

**Unbound states.** Set $x=k^2$ and $u=re^{ikr}M$. Substitution gives

$$rM''+(2+2ikr)M'+(2+2ik)M=0.$$

With $\tau=-2ikr$ this is Kummer's equation,

$$\tau\ddot M+(2-\tau)\dot M-(1-i/k)M=0,$$

whose regular solution is $M(1-i/k,2,\tau)$, with $M=1$ and $u'=1$ at the origin. Its two asymptotic terms each contribute magnitude $e^{-\pi/2k}/[2k|\Gamma(1+i/k)|]$ to $u$. They are complex conjugates, because $u$ is real, so the oscillation amplitude is $A=e^{-\pi/2k}/[k|\Gamma(1+i/k)|]$. From $|\Gamma(1+iy)|^2=\pi y/\sinh\pi y$,

$$A^2=\frac{1-e^{-2\pi/k}}{2\pi k}.$$

In a large sphere of radius $L$, normalization gives $u'(0)^2=2/(LA^2)$. The density of states is $L/\pi$ per unit $k$, or $L/(2\pi k)$ per unit $x$. Consequently

$$S=\frac{1}{4\pi}\frac{2}{LA^2}\frac{L}{2\pi k}=\frac{1}{4\pi^2kA^2}=\frac{1}{2\pi(1-e^{-2\pi/k})}.$$

At threshold $S=1/(2\pi)$, which is $1/(2\pi a^3R)$ with units restored. Dividing by this value defines $s$. As a function of $x$, the Elliott spectrum is

$$s(x)=\sum_{n=1}^{\infty}\frac{2}{n^3}\delta\!\left(x+\frac1{n^2}\right)+\frac{\theta(x)}{1-e^{-z}},\qquad z=\frac{2\pi}{\sqrt x}.$$

For large $n$, both the line strength and the line spacing are $2/n^3$. Their ratio is one, so the crowded lines join the continuum without a step.

Without attraction, $u=\sin(kr)/k$ and $A^2=1/k^2$. Then $s=k/(2\pi)$ and

$$s^2=\frac{x}{4\pi^2}.$$

This is the Tauc line through $E_g$. Its derivation requires the attraction to be absent.

## The counter-example

Take rough room-temperature values for GaN: $E_g=3.44$ eV, electron and hole masses $0.20m_0$ and $1.0m_0$, and $\epsilon_r=9.5$. Then

$$\frac{\mu}{m_0}=\frac{0.20\times1.0}{1.20}=0.1667,$$

and scaling the hydrogen values gives $R=25.13$ meV and $a=3.02$ nm. Convolve $s$ with a Gaussian of standard deviation $\sigma=15$ meV, so $\sigma/R=0.597$. The gap of this spectrum is known because it was put in.

**Fit to the steep edge.** Among all windows of width $1.2\sigma=18$ meV across the edge, choose the one with the steepest least-squares line. It runs from 3.3964 to 3.4144 eV. The fit has $R^2_{\rm fit}=0.997$ and meets zero at 3.3932 eV:

$$E_0-E_g=3.3932-3.4400=-0.0468\ \text{eV}.$$

An isolated $n=1$ line explains most of this error. Let $E_1=E_g-R$ and $v=E-E_1$. The squared Gaussian is proportional to $f=e^{-v^2/\sigma^2}$, with

$$f'=-\frac{2v}{\sigma^2}f,\qquad f''=\left(\frac{4v^2}{\sigma^4}-\frac2{\sigma^2}\right)f.$$

The steepest rise has $f''=0$ and $v<0$, hence $v=-\sigma/\sqrt2$. There $f/f'=-\sigma^2/(2v)=\sigma/\sqrt2$. The tangent meets zero a further $\sigma/\sqrt2$ below:

$$E_0=E_g-R-\sqrt2\,\sigma\qquad(\sigma\ll R).$$

To test this tangent formula, take $\sigma=2.513$ meV and narrow the fitting window to $0.2\sigma$, so that the fitted line is nearly a tangent. The steepest fit to the full spectrum then gives 3.41131 eV and the formula 3.41132 eV. At $\sigma=15$ meV the formula gives $3.4400-0.0251-0.0212=3.3937$ eV, about 0.5 meV above the fitted value. Part of this agreement is a cancellation: the finite window lowers the intercept, while the higher exciton lines and the continuum raise it.

**Fit above the gap.** Choosing a window from 3.55 to 3.75 eV avoids the exciton peak. The line is straighter, with $R^2_{\rm fit}=0.99997$, but its intercept is 2.8917 eV, an error of $-548$ meV. Without broadening the same window gives 2.8924 eV. Broadening is therefore not the source of this large error.

**Control without attraction.** Keep $\sigma$ and both fitting rules unchanged, but remove the attraction. The steepest fit now gives 3.4443 eV and the high window gives 3.4406 eV. Neither lies below the gap.

The small positive error in the high window can be derived. Let $t=E-E_g\gg\sigma$. Averaging $\sqrt{t+v}$ over a Gaussian in $v$ gives, to second order, $\sqrt t\,(1-\sigma^2/8t^2)$. Up to a constant factor, its square and slope are

$$f\simeq t-\frac{\sigma^2}{4t},\qquad f'\simeq1+\frac{\sigma^2}{4t^2}.$$

The tangent intercept relative to $E_g$ is $t-f/f'\simeq+\sigma^2/(2t)$. At the window's centre, $t=0.21$ eV, this is about 0.5 meV. A line fitted to the broadened toe below the gap can still extrapolate low without attraction; neither control fit is of that kind.

**Straightness and accuracy.** Varying $\sigma$ while keeping the window at $1.2\sigma$ gives these steep-edge results:

| $\sigma$ (meV) | $E_0$ (eV) | $R^2_{\rm fit}$ |
|---:|---:|---:|
| 5 | 3.4073 | 0.9960 |
| 15 | 3.3932 | 0.9971 |
| 30 | 3.3772 | 0.9984 |
| 60 | 3.3548 | 0.9992 |

The windows are sampled at steps of $\sigma/30$; a five times finer sampling raises the intercepts by up to 0.2 meV and $R^2_{\rm fit}$ by up to about 0.0002. Over this range the fit becomes straighter as its intercept becomes less accurate. At 60 meV the error is $-85$ meV, whereas the isolated-line formula would give $-110$ meV. That formula has then left its range of validity.

## The general statement and its proof

A straight direct-gap Tauc plot identifies $E_g$ when the fitted absorption really follows the free-pair square-root law. For the Elliott continuum, the following holds.

**Statement.** Within the stated model, every least-squares line through the unbroadened Elliott continuum, fitted to two or more distinct energies above $E_g$ with equal weights, meets zero at least $D_{\min}R$ below $E_g$, where $D_{\min}\simeq21.59$.

**Tangents.** Let $f=s^2$ with $s=(1-e^{-z})^{-1}$. Since $dz/dx=-z/(2x)$,

$$s'=\frac{-e^{-z}}{(1-e^{-z})^2}\left(-\frac{z}{2x}\right)=\frac{z\,e^{-z}}{2x(1-e^{-z})^2}>0.$$

The distance from the point of tangency down to the intercept is

$$\frac f{f'}=\frac{s}{2s'}=x\frac{1-e^{-z}}{ze^{-z}}=x\frac{e^z-1}{z}.$$

Subtract $x$, the distance down to the gap. The shortfall below the gap, in units of $R$, is

$$D(x)=x\left(\frac{e^z-1}{z}-1\right)=4\pi^2\frac{e^z-1-z}{z^3},$$

where $x=4\pi^2/z^2$ was used. It is positive because $e^z>1+z$ for $z>0$.

**The least shortfall.** Expanding the exponential,

$$D=4\pi^2\left(\frac1{2z}+\frac16+\frac z{24}+\frac{z^2}{120}+\cdots\right).$$

No term has negative curvature in $z$, and the first has positive curvature. The sum diverges for $z\to0$ and $z\to\infty$, so it has one minimum. Setting the derivative to zero gives

$$z(e^z-1)=3(e^z-1-z).$$

The root is $z=2.1491$, or $x=8.547$, and $D_{\min}=21.589$. For the GaN parameters this is 0.542 eV, reached by a tangent at 3.655 eV. The high window lies around that energy. Its unbroadened shortfall, $3.4400-2.8924=0.5476$ eV, is just above the bound.

**Finite windows.** Define $X=x+D_{\min}>0$ and write $f=Xq$. Since $f/f'=x+D(x)$,

$$\frac{q'}q=\frac{f'}f-\frac1X=\frac1{x+D(x)}-\frac1{x+D_{\min}}\le0.$$

Thus $q$ never increases with $X$. Let angle brackets denote averages over the fitted points. The least-squares slope and the intercept on the $X$ axis are

$$b=\frac{\langle Xf\rangle-\langle X\rangle\langle f\rangle}{\langle X^2\rangle-\langle X\rangle^2},\qquad X_0=\langle X\rangle-\frac{\langle f\rangle}{b}.$$

Because $f$ increases with $X$, $b>0$. We need $X_0\le0$, or $\langle f\rangle\ge b\langle X\rangle$. Multiplying by the positive denominator of $b$ and cancelling $-\langle f\rangle\langle X\rangle^2$ from both sides leaves

$$\langle f\rangle\langle X^2\rangle\ge\langle X\rangle\langle Xf\rangle.$$

With $f=Xq$, this becomes

$$\langle Xq\rangle\langle X^2\rangle\ge\langle X\rangle\langle X^2q\rangle.$$

To prove it, take any two fitted points $i$ and $j$. As $q$ falls or stays constant when $X$ rises,

$$X_iX_j(X_i-X_j)(q_i-q_j)\le0.$$

Averaging over all pairs and expanding the product gives

$$2\left[\langle X^2q\rangle\langle X\rangle-\langle X^2\rangle\langle Xq\rangle\right]\le0,$$

which is the required inequality. Hence $X_0\le0$, so the intercept satisfies $x_0\le-D_{\min}$. This proves the statement.

**Two limits.** Far above the gap $z$ is small, and the first two terms of the series give

$$D(x)\simeq\pi\sqrt x+\frac{2\pi^2}{3}.$$

Moving the window upward eventually increases the error, even though the Sommerfeld enhancement $2\pi s/\sqrt x$ over free-pair absorption tends to one. The reason is that $s^2$ contains $\sqrt x/(2\pi)$ besides the free-pair term $x/(4\pi^2)$. This correction becomes relatively small but grows in absolute size.

In the other limit, hold $t=E-E_g$ fixed and let $R\to0$. The shortfall in energy is

$$RD\simeq\pi\sqrt{Rt}+\frac{2\pi^2}{3}R.$$

It vanishes, so the usual Tauc result returns, but only as $\sqrt R$. A binding energy much smaller than $t$ does not by itself make the error negligible.

## Recovering the gap and reading real spectra

If the exciton peak is resolved and $R$ is known independently, their sum estimates the gap. Here the peak of $\alpha E$ is at 3.4183 eV, and adding $R$ gives 3.4434 eV. The result is 3.4 meV high because the higher exciton lines and the continuum rise with energy at the $n=1$ line centre and move the maximum upward.

Fitting the whole broadened Elliott curve uses more of the spectrum. With gap, binding energy, width and amplitude free, and random noise equal to 1% of the threshold value, one fit returned 3.4399 eV. Fitting the Gaussian model to noiseless data broadened instead by a hyperbolic secant of equal full width at half maximum returned 3.4378 eV. In these two tests, with data from 3.34 to 3.75 eV, the method recovers the gap to within 3 meV. Shortening the range to 3.38–3.50 eV raises the second error to about 4 meV. These tests do not measure the method's error on a real film.

For GaN the steep-edge intercept depends on the broadening, as the table shows, but for light polarized perpendicular to the crystal's c axis it changes little under two refinements of the model. Three valence edges at relative energies 0, 5.2 and 21.8 meV, with weights 0.500, 0.315 and 0.185 for this polarization, change its intercept from 3.3932 to 3.3960 eV. (For light polarized along the axis the first edge has no weight in this model, and the intercept moves further, to 3.4067 eV.) Index dispersion, calculated for a rough $\alpha=10^5\ \text{cm}^{-1}$ and $n_r=2.6$ at the gap, gives 3.3939 eV. The high-window result is much more sensitive to dispersion, which moves it from 2.89 to about 3.03 eV if higher transitions add only a constant to the permittivity (with the Elliott absorption kept up to 6 eV in the Kramers-Kronig integral; stopping at 4.5 eV gives 3.05 eV, and extending to 12 eV changes the value by less than 5 meV), or to 2.97–3.01 eV if their contribution is placed in one oscillator at 7 to 12 eV. Conduction-band nonparabolicity with a constant matrix element moves the intercept from 2.89 to about 3.13 eV when the Elliott spectrum is simply multiplied by the ratio of the nonparabolic to the parabolic joint density of states; solving the pair equation with the nonparabolic band gives about 3.12 eV. Each change was made alone. All these intercepts remain below 3.44 eV. With dispersion or nonparabolicity the high-window shortfall is smaller than $21.59R$, which is possible because each breaks an assumption of the proof. The error of 548 meV is therefore a property of the model, not a correction to apply to measured GaN data.

Screening also sets a limit. At 300 K and $10^{16}$ carriers per cm³, the Debye length is 36.8 nm, or 12.2 exciton radii. Expanding a static Debye potential to first order in the inverse length lowers the $n=1$ binding energy by $2R/12.2$, about 4 meV or 16%. The higher excitons lose a larger fraction of theirs. Heavy doping would require another calculation. Lattice screening is less certain for fast pairs: replacing 9.5 by a rough high-frequency permittivity of 5.3 would raise $R$ to 80.7 meV. Phonon-assisted absorption, strain, disorder tails and reflection errors are left out, and any of them can alter a measured intercept. The numerical output below lists the main computed values.

## Table of computed values

```
known quasiparticle gap: 3.440 eV
electron, hole, reduced mass: 0.20, 1.00, 0.1667 m0
static relative permittivity: 9.5
exciton binding energy R: 25.13 meV
exciton radius: 3.02 nm
Gaussian sigma: 15.0 meV; sigma/R: 0.597
largest difference, Elliott vs diagonalization: 5.0e-04
largest difference, free pairs vs diagonalization: 3.3e-04
least continuum shortfall: 21.589 R = 0.5424 eV
at x = 8.547, z = 2.1491, E = 3.6548 eV
least shortfall in 500 random windows: 21.599 R
narrow-line test sigma: 2.513 meV
narrow-line intercept, numerical: 3.41131 eV
narrow-line intercept, formula: 3.41132 eV
edge-fit window: 3.3964 to 3.4144 eV
edge-fit intercept: 3.3932 eV; R-squared: 0.99707
edge-fit error: -46.8 meV
isolated-line estimate: 3.3937 eV
high-fit window: 3.55 to 3.75 eV
high-fit intercept: 2.8917 eV; R-squared: 0.99997
high-fit error: -548.3 meV
high-fit intercept without broadening: 2.8924 eV
no attraction, steepest intercept: 3.4443 eV
no attraction, high-window intercept: 3.4406 eV
sigma 5 meV: edge intercept 3.4073 eV, R-squared 0.99595
sigma 15 meV: edge intercept 3.3932 eV, R-squared 0.99707
sigma 30 meV: edge intercept 3.3772 eV, R-squared 0.99838
sigma 60 meV: edge intercept 3.3548 eV, R-squared 0.99916
absorption-times-energy peak: 3.4183 eV
peak plus R: 3.4434 eV
noise in whole-curve test: 1.0 % of threshold value
whole-curve gap, noisy data: 3.4399 eV
whole-curve R, noisy data: 25.07 meV
whole-curve gap, sech data: 3.4378 eV
crystal-field, spin-orbit inputs: 10, 17 meV
valence offsets: 0.0, 5.2, 21.8 meV
polarization weights: 0.500, 0.315, 0.185
three bands, edge and high: 3.3960, 2.8962 eV
sech shape, edge and high: 3.3933, 2.8909 eV
index inputs at gap: alpha 1.0e+05 cm^-1, n 2.6
index dispersion, edge and high: 3.3939, 3.0279 eV
nonparabolic band, high intercept: 3.1270 eV
temperature: 300 K; carriers: 1.0e+16 cm^-3
Debye length: 36.8 nm; over radius: 12.2
high-frequency permittivity: 5.3
R with that permittivity: 80.7 meV
```
